# Why specular X-rays cannot separate roughness from intermixing, but diffuse scattering can

**Question.** An interface in a channel heterostructure may be sharp but rough, or flat but intermixed. Why do the two give the same specular X-ray reflectivity when their widths are equal, and why does scattering away from the specular direction carry the information that is missing?

**Answer.** Specular scattering adds the amplitudes from all lateral positions with the same in-plane phase, so it sees the laterally averaged density. Averaging a sharp step over Gaussian heights produces an error-function profile, the same as that of the intermixed interface. Diffuse intensity compares the phases of pairs of positions and so depends on how their heights are correlated.

**The two interfaces**

Let GaAs lie below AlAs, with $z$ pointing upward. The electron densities are $n_G$ and $n_A$, and $D=n_G-n_A$. The rough interface has height $h(\mathbf r)$ at lateral position $\mathbf r$. Its heights are jointly Gaussian and statistically uniform, with zero mean, rms value $\sigma$ and correlation
$$C(R)=\langle h(\mathbf r)h(\mathbf r+\mathbf R)\rangle,\qquad C(0)=\sigma^2 .$$

The mean density at $z$ is $n_A$ plus $D$ times the probability that $h>z$. Differentiation gives
$$\frac{d\langle n\rangle}{dz}=-D\,p(z),\qquad p(z)=\frac{e^{-z^2/2\sigma^2}}{\sqrt{2\pi}\,\sigma}.$$
This is also the slope of a laterally uniform error-function interface of width $\sigma$. "Equal width" means this equality of standard deviations.

**Why the specular curves coincide**

Take elastic scattering in the first Born approximation, with polarization factor one. The momentum transfer is $(\mathbf q,q_z)$, with $\mathbf q$ in the plane. For one column of the rough interface, integration by parts gives
$$\int n(z)e^{-iq_zz}dz=\frac{1}{iq_z}\int n'(z)e^{-iq_zz}dz=\frac{iD}{q_z}e^{-iq_zh}.$$
The distant boundary terms are removed by weak absorption, and the last step uses $n'=-D\,\delta(z-h)$. The full amplitude is therefore
$$F=\frac{iD}{q_z}\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}e^{-iq_zh(\mathbf r)} .$$

The coherent part is $\langle F\rangle$. It contains the average
$$\chi=\int p(z)e^{-iq_zz}dz=e^{-q_z^2\sigma^2/2},$$
found by completing the square:
$$-\frac{z^2}{2\sigma^2}-iq_zz=-\frac{(z+iq_z\sigma^2)^2}{2\sigma^2}-\frac{q_z^2\sigma^2}{2}.$$
The intermixed interface gives the same $\chi$, because its slope is also $-Dp(z)$.

To obtain the reflectivity, use $|\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}|^2\to4\pi^2A\,\delta(\mathbf q)$ for a large area $A$. With $r_e$ the classical electron radius, the coherent cross section per area is
$$\frac1A\frac{d\sigma_{\rm coh}}{d\Omega}=r_e^2\frac{D^2}{q_z^2}\chi^2\,4\pi^2\delta(\mathbf q).$$
For wavenumber $k$ and grazing angle $\alpha$, $d^2q=k^2\sin\alpha\,d\Omega$. The incident power on $A$ is the flux times $A\sin\alpha$. These two factors give $k^2\sin^2\alpha=q_z^2/4$ in the denominator, so
$$R=\left(\frac{4\pi r_eD}{q_z^2}\right)^2e^{-q_z^2\sigma^2}.$$

The correlation $C(R)$ has not entered, because $\langle F\rangle$ needs only the distribution of height at one point. Measuring at more values of $q_z$ does not help within this model: the two curves agree at each one.

**What the diffuse intensity adds**

The mean intensity contains two positions. The difference $h(\mathbf r)-h(\mathbf r')$ is Gaussian with variance $2\sigma^2-2C(R)$, where $R=|\mathbf r-\mathbf r'|$, hence
$$\left\langle e^{-iq_z[h(\mathbf r)-h(\mathbf r')]}\right\rangle=e^{-q_z^2[\sigma^2-C(R)]}.$$
Subtracting the coherent term $e^{-q_z^2\sigma^2}$ leaves the diffuse intensity per area, in units of $r_e^2$:
$$I=\frac{D^2}{q_z^2}e^{-q_z^2\sigma^2}P(\mathbf q),\qquad P(\mathbf q)=\int d^2R\,[e^{q_z^2C(R)}-1]e^{-i\mathbf q\cdot\mathbf R}.$$

When $q_z\sigma\ll1$, the bracket reduces to $q_z^2C$, so $P$ is $q_z^2$ times the power spectrum of the heights. At larger $q_z\sigma$ the higher powers matter, but the relation can still be inverted if $P$ is known over all $\mathbf q$:
$$C(R)=\frac1{q_z^2}\ln\left[1+\int\frac{d^2q}{4\pi^2}P(\mathbf q)e^{i\mathbf q\cdot\mathbf R}\right].$$

A perfectly uniform graded layer has no such term. A real intermixed layer has random Al and Ga sites. If $\Phi(z)$ is the probability of finding Ga on a site, the occupation variance is $\Phi(1-\Phi)$. Its depth integral is the mean of $\max(0,z_2-z_1)$ for two independent Gaussian depths. Their difference has standard deviation $\sqrt2\,\sigma$, so the integral is $\sigma/\sqrt\pi$. For cation density $n_c$ and atomic-number difference $\Delta Z=18$, independent sites give
$$I_{\rm alloy}=n_c(\Delta Z)^2\frac{\sigma}{\sqrt\pi}.$$
This weak background is flat in $\mathbf q$. A long-range lateral pattern in the intermixing would add structured diffuse scattering and is excluded here.

**When both kinds of width are present**

Suppose each column is graded with width $\sigma_i$ and the centre of the grading follows a rough height of rms $\sigma_r$. Each column amplitude acquires the factor $e^{-q_z^2\sigma_i^2/2}$. Specular scattering then gives only the sum $\sigma_r^2+\sigma_i^2$.

The same factor multiplies the diffuse amplitude, so it cancels from the ratio of diffuse to specular intensity. The inverse Fourier transform of $P$ at $R=0$ gives
$$\frac{\text{diffuse}}{\text{specular}}=\int\frac{d^2q}{4\pi^2}P(\mathbf q)=e^{q_z^2\sigma_r^2}-1 .$$
This integral covers the whole in-plane transfer at fixed $q_z$. A finite scan needs a model for the part it misses.

**A numerical case**

Take 8.0 keV X-rays, $k=40.54$ nm$^{-1}$, $\sigma=0.4$ nm and $C=\sigma^2e^{-R/\xi}$ with $\xi=20$ nm. A rough lattice constant of 0.566 nm gives $D=1412-1015=397$ electrons/nm$^3$.

At $q_z=3$ nm$^{-1}$, $s=q_z^2\sigma^2=(1.2)^2=1.44$. Both interfaces reduce the sharp-interface reflectivity by $e^{-1.44}=0.237$, from $2.44\times10^{-6}$ to $5.78\times10^{-7}$. Averages over simulated rough surfaces gave 0.2368 for this factor, and numerical integration of the graded profile gave 0.2369.

For the diffuse part, expand the exponential in $P$. The required transform follows from
$$\int_0^\infty J_0(qR)e^{-aR}dR=\frac1{\sqrt{a^2+q^2}} .$$
Differentiating with respect to $-a$ supplies the factor $R$ of the area element. Setting $a=n/\xi$ then gives
$$P(q)=\sum_{n=1}^{\infty}\frac{s^n}{n!}\,\frac{2\pi(\xi/n)^2}{[1+(q\xi/n)^2]^{3/2}} .$$
At $q=0.05$ nm$^{-1}$, $q\xi=1$. The first three terms are about 1280, 466 and 119 nm$^2$, and the whole sum is about 1896 nm$^2$. Therefore
$$I\simeq\left(\frac{397}{3}\right)^2(0.237)(1896)\simeq7.9\times10^6\ \text{electrons}^2/\text{nm}^2 .$$
The first term alone is the power-spectrum approximation. The full result is 1.48 times larger here, but only 1.01 times larger at $q_z=0.5$ nm$^{-1}$.

Now hold $\sigma$ and $q_z$ fixed and raise $\xi$ to 60 nm. The specular factor does not change. The diffuse intensity at $q=0.01$ nm$^{-1}$ rises from $1.75\times10^7$ to $1.13\times10^8$ electrons$^2$/nm$^2$, while at 0.10 nm$^{-1}$ it falls from $2.74\times10^6$ to $2.08\times10^6$. The integrated ratio is fixed by $\sigma$, so a longer correlation length moves intensity towards small $q$. The shape of the correlation matters too: $C=\sigma^2e^{-R^2/\xi^2}$ with $\xi=20$ nm gives $5.26\times10^6$ at 0.10 nm$^{-1}$.

The alloy background of the intermixed interface is $1.61\times10^3$ in the same unit, about 1700 times below the 20 nm exponential case at 0.10 nm$^{-1}$.

If half the variance comes from roughness and half from grading, the specular factor is still 0.237. The integrated ratio drops from $e^{1.44}-1=3.22$ to $e^{0.72}-1=1.05$. Inverting the latter gives $\sigma_r=\sqrt{0.72}/3=0.283$ nm, the roughness without the grading.

**Where the specular equivalence weakens**

*Refraction.* Let $k_1$ and $k_2$ be the normal wavenumbers in AlAs and GaAs, with $k_1^2-k_2^2=4\pi r_eD$. Expanding about a medium of mean squared wavenumber $K^2=(k_1^2+k_2^2)/2$ gives the graded factor $e^{-4K^2\sigma^2}$. Since $4K^2=4k_1k_2+2(k_1-k_2)^2$, this equals $e^{-4k_1k_2\sigma^2}$ to first order in contrast. A multilayer calculation of the graded profile agrees with the latter form within 0.02% at $q_z=3$ nm$^{-1}$.

A rough surface with very long lateral correlation instead reflects patch by patch, with phase $e^{-2ik_1h}$ and coherent-intensity factor $|\langle e^{-2ik_1h}\rangle|^2=e^{-4k_1^2\sigma^2}$. It lies below the graded result by 0.45% at 3 nm$^{-1}$, and by 0.58% at 1.2 times the critical transfer of the buried interface, 0.237 nm$^{-1}$, both transfers being $2k_1$ measured inside AlAs. These values size the effect; a 20 nm correlation length need not reach the patch limit.

*Detector acceptance.* A specular detector also collects diffuse intensity. With 1 mrad acceptance in the scattering plane and a slit fully open perpendicular to it, the admitted diffuse part is 2.1% of the specular signal at 3 nm$^{-1}$ and 28% at 5 nm$^{-1}$. This part depends on $\xi$, so it must be subtracted before the specular curves are compared.

*Non-Gaussian heights.* Two equally populated terraces one monolayer apart have rms height 0.1415 nm. Their specular factor at 5 nm$^{-1}$ is $\cos^2(5\times0.1415)=0.578$, against 0.606 for a Gaussian of equal rms. Specular data can thus detect a different mean profile, but a uniform layer with that same mean profile would again match.

**Relation to a real channel**

The chosen $\sigma$ and $\xi$ are round values in the regime of grown heterostructures, not measurements. The isolated interface is also an idealization. An outer AlAs surface, if sharp, would reflect $(1015/397)^2\simeq6.5$ times as strongly as the buried interface would if it too were sharp. Within the Born approximation its amplitude adds to that of the buried interface, so the specular equivalence survives. If it had the same roughness statistics, uncorrelated with the interface, its diffuse intensity would also be 6.5 times larger and would have to be separated.

Bulk scattering adds a further background. For a rough absorption length of 30 µm, the Compton ceiling at $q_z=3$ nm$^{-1}$, with equal incidence and exit angles and every electron scattering independently, is $7.8\times10^5$ electrons$^2$/nm$^2$. That would be roughly 30% of the diffuse signal of the rough interface ($\xi=20$ nm, exponential correlation) at $q=0.10$ nm$^{-1}$, but the ceiling is far from reached, because bound electrons scatter little incoherently at so small a transfer. Free-atom Hartree-Fock incoherent scattering functions give about 0.45 electrons per GaAs pair instead of 64, or about $5\times10^3$ electrons$^2$/nm$^2$. Thermal diffuse scattering is larger: for a longitudinal stiffness of 100 to 120 GPa at 300 K it is about $4\times10^4$, between 1 and 2% of that signal. A rough anomalous-dispersion correction for Ga lowers the contrast by 8%, and so the Born intensities by about 16%, but it cancels from the diffuse-to-specular ratio.

The scan geometry limits what can be learned about mobility. In a coplanar scan at fixed $q_z$, the largest in-plane transfer is about $q_z^2/2k=9/81.1=0.111$ nm$^{-1}$. Beyond 0.097 nm$^{-1}$ one beam lies below the critical angle of the outer AlAs surface, and beyond 0.095 nm$^{-1}$ below that of GaAs. The Born formulas degrade earlier: refraction of the low-angle beam raises the intensity by roughly 10 to 15% at 0.08 nm$^{-1}$ and 30 to 50% at 0.09 nm$^{-1}$. The values quoted above at 0.10 nm$^{-1}$ thus apply to detection out of the plane of incidence. For the 20 nm exponential case the disc $q<0.097$ nm$^{-1}$ holds only 36% of the integrated diffuse intensity. For a single-valley, spin-degenerate electron sheet of $5\times10^{11}$ cm$^{-2}$ at low temperature, elastic scattering within the lowest subband uses wavevectors up to $2k_F=2\sqrt{2\pi n_s}=0.354$ nm$^{-1}$. This scan therefore covers less than a third of that range. At room temperature the Fermi energy of such a sheet in GaAs, about 18 meV, is below the thermal energy of 26 meV, so still larger wavevectors take part. Detecting photons scattered out of the plane of incidence gives access to the larger in-plane transfers relevant to the channel. The interface signal is weaker there: at $q=2k_F$ and $q_z=3$ nm$^{-1}$ the 20 nm exponential case gives about $1.5\times10^5$ electrons$^2$/nm$^2$, only three to four times the thermal background estimated above. The bulk background must then be separated with more care. The remaining values are in the numerical output.

## Computed values

```
photon energy 8.0 keV; wavenumber k 40.54 1/nm
width sigma 0.4 nm; correlation length xi 20.0 nm
rough lattice constant 0.566 nm
electron density GaAs 1412, AlAs 1015 1/nm^3
density contrast 397 1/nm^3
largest mean-profile error, simulated vs erf 0.0024
specular factor: qz (1/nm), simulated rough, erf graded, formula
  1.0  0.8520  0.8521  0.8521
  3.0  0.2368  0.2369  0.2369
  5.0  0.0184  0.0183  0.0183
Born reflectivity: qz (1/nm), sharp, width sigma
  1.0  1.977e-04  1.685e-04
  3.0  2.441e-06  5.783e-07
  5.0  3.164e-07  5.794e-09
diffuse results below at qz 3.0 1/nm; s = 1.44
largest ring error, simulated vs formula 1.4 %
diffuse I (electrons^2/nm^2), columns: q (1/nm), exp xi=20 nm,
  exp xi=60 nm, Gaussian xi=20 nm, half rough/half graded xi=20 nm
  0.01  1.75e+07  1.13e+08  1.13e+07  7.83e+06
  0.05  7.87e+06  1.10e+07  9.32e+06  3.21e+06
  0.10  2.74e+06  2.08e+06  5.26e+06  9.58e+05
intermixed flat background 1.61e+03 electrons^2/nm^2
  same from random occupation 1.61e+03 electrons^2/nm^2
integrated diffuse/specular, all rough 3.221
integrated diffuse/specular, half rough 1.054
roughness recovered, half-rough case 0.2828 nm
P/(qz^2 power spectrum) at q=0.05 1/nm, qz=0.5 1/nm: 1.010
P/(qz^2 power spectrum) at q=0.05 1/nm, qz=3.0 1/nm: 1.482
critical qz of buried interface 0.237 1/nm
long-xi rough below graded R at 1.2 qc: 0.58 %
long-xi rough below graded R at qz=3 1/nm: 0.45 %
Born minus full graded R at qz=3 1/nm: -1.07 %
slit diffuse/specular, 1 mrad, qz=3.0 1/nm: 2.1 %
slit diffuse/specular, 1 mrad, qz=5.0 1/nm: 28.1 %
two-terrace rms height 0.1415 nm
specular factor at qz=3.0 1/nm: two-terrace 0.8304, Gaussian 0.8351
specular factor at qz=5.0 1/nm: two-terrace 0.5776, Gaussian 0.6062
coplanar limit of q 0.111 1/nm; inverse 9.0 nm
sheet density 5e+11 1/cm^2; 2kF 0.354 1/nm
outer-surface/interface sharp R ratio 6.5
contrast change for rough Ga dispersion -1.5 e: -8 %
rough inputs: absorption length 30 um, modulus 100 GPa, 300 K
effective bulk depth 555 nm
thermal background 4.6e+04 electrons^2/nm^2
Compton ceiling 7.8e+05 electrons^2/nm^2
```
